# How wavelength sets the smoothing of surface ripples by diffusion: verification in Python

```python
"""
Result under test: a small ripple of wavevector q on a solid surface that
relaxes by isotropic surface diffusion decays at the rate B q^4, with
B = D nu gamma Omega^2 / (kT); halving the wavelength gives 16 times the rate.
D: mass-transfer surface diffusivity, nu: surface atoms per area,
gamma: surface free energy, Omega: volume per atom, kT: thermal energy.
Lengths in nm, energies in eV, times in s. Slope s = amplitude * q.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

# Illustrative inputs for a silicon-like solid; the diffusivity is assumed
temperature = 1150.0      # K
diffusivity = 1.0e3       # nm^2/s
site_density = 7.0        # 1/nm^2
gamma = 7.5               # eV/nm^2
omega = 0.020             # nm^3
anneal_time = 60.0        # s
amplitude = 1.0           # nm
wavelengths = np.array([100.0, 50.0])  # nm
vapour_torr = 1.0e-10     # Torr
atom_mass_u = 28.0        # atomic mass units
activation = 2.5          # eV
step_energy = 0.05        # eV/nm
step_height = 0.14        # nm
anisotropy = 0.02         # gamma(theta) = gamma (1 + anisotropy cos 4 theta)

k_ev = const.k / const.e
kT = k_ev * temperature
B = diffusivity * site_density * gamma * omega**2 / kT
q = 2 * np.pi / wavelengths
rates = B * q**4
slopes = amplitude * q


def derivative(f, length, axis):
    """Spectral derivative on a periodic grid with an odd number of points."""
    n = f.shape[axis]
    k = 2 * np.pi * np.fft.fftfreq(n, length / n)
    k = k[:, None] if axis == 0 else k[None, :]
    return np.fft.ifft(1j * k * np.fft.fft(f, axis=axis), axis=axis).real


def geometry(h, length):
    hx, hy = derivative(h, length, 0), derivative(h, length, 1)
    root = np.sqrt(1 + hx**2 + hy**2)
    curvature = -(derivative(hx / root, length, 0)
                  + derivative(hy / root, length, 1))
    return hx, hy, root, curvature


def diffusion_velocity(h, length):
    """Height velocity divided by B, with the full surface geometry."""
    hx, hy, root, curvature = geometry(h, length)
    cx, cy = derivative(curvature, length, 0), derivative(curvature, length, 1)
    flow_x = ((1 + hy**2) * cx - hx * hy * cy) / root
    flow_y = ((1 + hx**2) * cy - hx * hy * cx) / root
    return derivative(flow_x, length, 0) + derivative(flow_y, length, 1)


# Curvature is the change of area per added volume, on a steep surface
n, box = 41, 200.0
x = np.arange(n) * box / n
X, Y = np.meshgrid(x, x, indexing="ij")
unit = 2 * np.pi / box
steep = 8 * np.cos(unit * X) * np.sin(unit * Y) + 5 * np.cos(2 * unit * X)
bump = np.exp(np.cos(unit * (X - 30)) + np.cos(unit * (Y - 70)))
eps = 1e-3
area_change = (geometry(steep + eps * bump, box)[2].mean()
               - geometry(steep - eps * bump, box)[2].mean()) / (2 * eps)
work = np.mean(geometry(steep, box)[3] * bump)
assert abs(area_change - work) < 1e-5 * abs(work) + 1e-9

# Mobility = D/kT: hopping chain with alternating barriers, unit spacing
sites = 161
position = np.arange(sites) - sites // 2


def chain_moments(force_over_kT, time):
    W = np.zeros((sites, sites))
    for i in range(sites - 1):
        r = 1.0 if i % 2 == 0 else 0.4
        up = r * np.exp(force_over_kT / 2)
        down = r * np.exp(-force_over_kT / 2)
        W[i + 1, i] += up
        W[i, i] -= up
        W[i, i + 1] += down
        W[i + 1, i + 1] -= down
    p = expm(W * time)[:, sites // 2]
    mean = p @ position
    return mean, p @ position**2 - mean**2


chain_D = (chain_moments(0, 40)[1] - chain_moments(0, 20)[1]) / 40
force = 0.01
drift = (chain_moments(force, 40)[0] - chain_moments(force, 20)[0]) / 20
assert abs(drift / (force * chain_D) - 1) < 1e-3


# Decay rates from the full geometry: isotropy, fourth power, factor 16
def measured_rates(mx, my):
    h = 1e-3 * np.cos(unit * (mx * X + my * Y))
    norm = np.mean(h * h)
    diffusion = -np.mean(h * diffusion_velocity(h, box)) / norm
    evaporation = np.mean(h * geometry(h, box)[3]
                          * geometry(h, box)[2]) / norm
    return diffusion, evaporation


oblique, evap_long = measured_rates(3, 4)
straight, _ = measured_rates(5, 0)
halved, evap_short = measured_rates(6, 8)
assert abs(oblique / (5 * unit)**4 - 1) < 1e-5
assert abs(straight / oblique - 1) < 1e-5
measured_ratio = halved / oblique
evap_ratio = evap_short / evap_long
assert abs(measured_ratio - 16) < 1e-3
assert abs(evap_ratio - 4) < 1e-3

# Finite-slope correction of the rate: 1 - 3 s^2 / 4
n1 = 49
line = (np.arange(n1) * wavelengths[0] / n1)[:, None]
mode1, mode2 = np.cos(q[0] * line), np.cos(q[1] * line)
test_slope = 0.05
h = test_slope / q[0] * mode1
projected = -2 * np.mean(diffusion_velocity(h, wavelengths[0]) * mode1)
relative_rate = projected / (test_slope / q[0] * q[0]**4)
slope_coefficient = (1 - relative_rate) / test_slope**2
assert abs(slope_coefficient - 0.75) < 0.01


# Nonlinear evolution of both ripples together, at fixed adatom density
def evolve(a0):
    start = (a0 * (mode1 + mode2))[:, 0]
    run = solve_ivp(
        lambda t, y: B * diffusion_velocity(y[:, None], wavelengths[0])[:, 0],
        (0, anneal_time), start, method="Radau", rtol=1e-8, atol=1e-11)
    assert run.success
    end = run.y[:, -1]
    return np.array([2 * np.mean(end * m[:, 0]) for m in (mode1, mode2)]), end


survival = np.exp(-rates * anneal_time)
small, _ = evolve(0.1 * amplitude)
full, final_profile = evolve(amplitude)
small_dev = small / (0.1 * amplitude * survival) - 1
full_dev = full / (amplitude * survival) - 1
assert np.all(np.abs(small_dev) < 2e-3)
assert np.all(np.abs(full_dev) < 0.1)   # slope squared is a few per cent
assert 80 < full_dev[1] / small_dev[1] < 120   # error quadratic in slope
rms_before = np.sqrt(np.sum(np.full(2, amplitude)**2) / 2)
rms_after = np.sqrt(np.sum((amplitude * survival)**2) / 2)
rms_full = np.std(final_profile)
assert abs(rms_full / rms_after - 1) < 0.05

# Evaporation into vacuum: one-way flux from the Maxwell distribution
mass = atom_mass_u * const.atomic_mass
pressure = vapour_torr * const.torr
kT_joule = const.k * temperature
flux = pressure / np.sqrt(2 * np.pi * mass * kT_joule) * 1e-18
speed = np.sqrt(kT_joule / mass)
mean_out = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi), 0, 12)[0]
assert abs(pressure / kT_joule * speed * mean_out * 1e-18 / flux - 1) < 1e-6
evap_share = flux / (diffusivity * site_density * q**2)
crossover_um = 2*np.pi*np.sqrt(diffusivity*site_density/flux) * 1e-3

# Thermal ripple from a Boltzmann average with the exact area
phase = 2 * np.pi * (np.arange(200) + 0.5) / 200
patch = wavelengths[1]**2


def ripple_energy(a):
    s = a * q[1]
    return patch * gamma * (np.mean(np.sqrt(1 + (s*np.sin(phase))**2)) - 1)


thermal_a2 = 2 * kT / (patch * gamma * q[1]**2)
limit = 9 * np.sqrt(thermal_a2)
top = quad(lambda a: a*a*np.exp(-ripple_energy(a)/kT), 0, limit)[0]
bottom = quad(lambda a: np.exp(-ripple_energy(a)/kT), 0, limit)[0]
assert abs(top / bottom / thermal_a2 - 1) < 2e-3
band_short, band_long = 5.0, 100.0
floor_rms = np.sqrt(kT*np.log(band_long/band_short)/(2*np.pi*gamma))
big_box = 1000.0
m = np.arange(-200, 201)
q2 = (2*np.pi/big_box)**2 * (m[:, None]**2 + m[None, :]**2)
inside = ((q2 > (2*np.pi/band_long)**2) & (q2 < (2*np.pi/band_short)**2))
mode_sum = np.sum(kT / (big_box**2 * gamma * q2[inside]))
assert abs(mode_sum / floor_rms**2 - 1) < 0.03   # ragged edge of the band

# Smooth anisotropy: stiffness gamma + gamma'' sets the ripple energy
s = 0.01
tilt = s * np.sin(phase)
excess = np.mean((1 + anisotropy*np.cos(4*np.arctan(tilt)))
                 * np.sqrt(1 + tilt**2)) - (1 + anisotropy)
stiffness_factor = 1 - 15 * anisotropy
assert abs(excess / (s*s/4) / stiffness_factor - 1) < 0.01

# Facet energy (steps) against the retained quadratic energy
facet_ratio = 8 * step_energy / (np.pi * gamma * step_height * slopes)
for s, ratio in zip(slopes, facet_ratio):
    step_part = step_energy / step_height * np.mean(np.abs(s*np.sin(phase)))
    area_part = gamma * (np.mean(np.sqrt(1 + (s*np.sin(phase))**2)) - 1)
    assert abs(step_part / area_part / ratio - 1) < 0.01

# Curvature effect on adatom density, and a 10 K temperature error
density_change = gamma * omega * amplitude * q**2 / kT
hot = temperature + 10
hot_factor = (temperature / hot
              * np.exp(activation / k_ev * (1/temperature - 1/hot)))

print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"surface diffusivity D {diffusivity:.0f} nm^2/s")
print(f"surface atoms nu {site_density:.1f} per nm^2")
print(f"surface energy gamma {gamma:.2f} eV/nm^2")
print(f"  = {gamma*const.e*1e18:.2f} J/m^2")
print(f"atomic volume {omega:.3f} nm^3")
print(f"anneal time {anneal_time:.0f} s, amplitude {amplitude:.1f} nm")
print(f"B {B:.1f} nm^4/s")
for i, lam in enumerate(wavelengths):
    print(f"--- wavelength {lam:.0f} nm: q {q[i]:.5f} per nm")
    print(f"slope s {slopes[i]:.4f}, q^4 {q[i]**4:.4e} nm^-4")
    print(f"rate {rates[i]:.5f} per s, lifetime {1/rates[i]:.2f} s")
    print(f"rate*time {rates[i]*anneal_time:.4f}")
    print(f"amplitude left {amplitude*survival[i]:.4f} nm")
    print(f"power fraction left {survival[i]**2:.5f}")
    print(f"full geometry: amplitude left {full[i]:.4f} nm")
    print(f"full over linear amplitude, minus 1: {100*full_dev[i]:.2f} %")
    print(f"initial rate lowered by own slope {75*slopes[i]**2:.2f} %")
    print(f"evaporation/diffusion rate {evap_share[i]:.1e}")
    print(f"adatom density change at crest {100*density_change[i]:.2f} %")
    print(f"facet/quadratic energy ratio {facet_ratio[i]:.2f}")
print("--- both ripples and checks")
print(f"rate ratio on halving, full geometry {measured_ratio:.4f}")
print(f"same ratio for evaporation into vacuum {evap_ratio:.4f}")
print(f"fitted slope coefficient {slope_coefficient:.4f}")
print(f"rms before {rms_before:.4f} nm, after {rms_after:.4f} nm")
print(f"rms after, full geometry {rms_full:.4f} nm")
print(f"vapour pressure {vapour_torr:.0e} Torr, mass {atom_mass_u:.0f} u")
print(f"evaporation flux {flux:.2e} per nm^2 per s")
print(f"evaporation crossover wavelength in vacuum {crossover_um:.0f} um")
print(f"thermal band {band_short:.0f} to {band_long:.0f} nm")
print(f"thermal floor rms {floor_rms:.4f} nm")
print(f"anisotropy {anisotropy:.2f}, stiffness/gamma {stiffness_factor:.2f}")
print(f"step energy {step_energy:.2f} eV/nm, height {step_height:.2f} nm")
print(f"activation {activation:.1f} eV, diffusion rate factor +10 K {hot_factor:.3f}")
print("all tests passed")
```

Printed output:

```
temperature 1150 K, kT 0.09910 eV
surface diffusivity D 1000 nm^2/s
surface atoms nu 7.0 per nm^2
surface energy gamma 7.50 eV/nm^2
  = 1.20 J/m^2
atomic volume 0.020 nm^3
anneal time 60 s, amplitude 1.0 nm
B 211.9 nm^4/s
--- wavelength 100 nm: q 0.06283 per nm
slope s 0.0628, q^4 1.5585e-05 nm^-4
rate 0.00330 per s, lifetime 302.78 s
rate*time 0.1982
amplitude left 0.8202 nm
power fraction left 0.67279
full geometry: amplitude left 0.8218 nm
full over linear amplitude, minus 1: 0.20 %
initial rate lowered by own slope 0.30 %
evaporation/diffusion rate 7.1e-06
adatom density change at crest 0.60 %
facet/quadratic energy ratio 1.93
--- wavelength 50 nm: q 0.12566 per nm
slope s 0.1257, q^4 2.4937e-04 nm^-4
rate 0.05284 per s, lifetime 18.92 s
rate*time 3.1706
amplitude left 0.0420 nm
power fraction left 0.00176
full geometry: amplitude left 0.0427 nm
full over linear amplitude, minus 1: 1.77 %
initial rate lowered by own slope 1.18 %
evaporation/diffusion rate 1.8e-06
adatom density change at crest 2.39 %
facet/quadratic energy ratio 0.96
--- both ripples and checks
rate ratio on halving, full geometry 16.0000
same ratio for evaporation into vacuum 4.0000
fitted slope coefficient 0.7481
rms before 1.0000 nm, after 0.5808 nm
rms after, full geometry 0.5819 nm
vapour pressure 1e-10 Torr, mass 28 u
evaporation flux 1.96e-04 per nm^2 per s
evaporation crossover wavelength in vacuum 38 um
thermal band 5 to 100 nm
thermal floor rms 0.0794 nm
anisotropy 0.02, stiffness/gamma 0.70
step energy 0.05 eV/nm, height 0.14 nm
activation 2.5 eV, diffusion rate factor +10 K 1.232
all tests passed
```
